Stability of the uniform field in a superlattice: the nL criterion

A superlattice biased where the electron velocity falls with rising field amplifies charge fluctuations. A fluctuation also drifts out through the collecting contact. The criterion derived here says which of the two wins when the voltage is held fixed. It limits the product of doping density and length.

1. Premises and conventions

Electrons enter at x = 0 and drift towards x = L. The stack is described by quantities averaged over one period, which are treated as continuous functions of x and t:

n(x,t): electron density
N: uniform donor density, all donors ionised
F(x,t): field, counted positive when it pushes electrons towards +x
v(F): drift velocity, positive, following the local field without delay
ε: permittivity of the stack
e: elementary charge, positive

The electric field in the usual sign convention is −F. The current density J is counted positive when electrons flow towards +x. Four further premises define the problem.

(a) Diffusion is left out, so the electron current density is e n v(F).
(b) The voltage V = ∫ F dx, taken from 0 to L, is held fixed.
(c) The stack has a uniform steady state with n = N, F = F₀ and V = F₀L.
(d) The injecting contact supplies whatever charge keeps the field at x = 0 equal to F₀.

Write v₀ = v(F₀) and v′ = dv/dF at F₀. The case of interest is v′ < 0.

2. One equation for the field

Gauss's law with the stated signs reads

ε ∂F/∂x = e(n − N).

The total current density is the sum of the electron current and the displacement current:

J = e n v(F) + ε ∂F/∂t.

Its derivative with respect to x is e[∂(nv)/∂x + ∂n/∂t], where Gauss's law has been used in the second term. Electron conservation makes this bracket zero, so J depends on time but not on x.

Gauss's law also gives n = N + (ε/e) ∂F/∂x. Inserting this into J gives

J(t) = eN v(F) + ε v(F) ∂F/∂x + ε ∂F/∂t.

3. Small disturbances

Set F = F₀ + f(x,t) and J = eNv₀ + j(t), and keep terms of first order in f and j. Since the uniform state has ∂F₀/∂x = 0, the product v(F) ∂F/∂x contributes v₀ ∂f/∂x. Therefore

j = eNv′ f + ε v₀ ∂f/∂x + ε ∂f/∂t.

Premises (d) and (b) become

f(0,t) = 0 and ∫ f dx = 0.

Measure length in units of L and time in units of the transit time L/v₀:

y = x/L, τ = v₀t/L.

Multiplying the linear equation by L/(εv₀) gives

∂f/∂τ + ∂f/∂y − κf = a(τ),

with a = jL/(εv₀) and

κ = −eNLv′/(εv₀).

For v′ < 0 this is κ = eNL|v′|/(εv₀), a positive number.

The meaning of κ follows from the charge disturbance, which is proportional to ∂f/∂y. Differentiating the equation with respect to y removes a(τ) and leaves

(∂/∂τ + ∂/∂y)(∂f/∂y) = κ ∂f/∂y.

A charge packet thus moves with velocity v₀ and is multiplied by exp(κ) during one full transit. Growth along the path is not yet instability, because the packet leaves at y = 1. Instability requires the contact to keep launching new charge disturbances. The fixed voltage provides this feedback.

4. The impedance and its zeros

Look for disturbances in which f and a vary in time as exp[(κ + s)τ], where s may be complex. With amplitudes f(y) and a, the equation becomes

df/dy + s f = a.

The solution that satisfies f(0) = 0 is

f(y) = a [1 − exp(−sy)]/s.

Integrate it over the stack. The voltage disturbance is L∫ f dy over 0 < y < 1, and a = jL/(εv₀). The impedance for unit area, Z = δV/j, is therefore

Z = [L²/(εv₀)] · [exp(−s) + s − 1]/s².

At fixed voltage, Zj = 0. If j were zero, then a = 0 and the solution above would give f = 0. A nonzero disturbance therefore requires Z = 0.

The point s = 0 is not a zero of Z, since the last fraction tends to 1/2 there. The modes are the nonzero roots of

exp(−s) + s − 1 = 0.

A mode grows if κ + Re s > 0 and decays if κ + Re s < 0. The root with the largest real part decides.

The impedance at zero frequency gives a useful warning. There κ + s = 0, so s = −κ and

Z(0) = [L²/(εv₀)] · [exp(κ) − 1 − κ]/κ².

This is positive for every κ > 0, because exp(κ) > 1 + κ. A positive static resistance therefore does not show that the uniform state is stable.

5. Finding the decisive root

Put s = −(p + iq), with p and q real. The root condition becomes exp(p + iq) = 1 + p + iq, or in real and imaginary parts

exp(p) cos q = 1 + p,
exp(p) sin q = q.

If q = 0, the first line reads exp(p) = 1 + p. Its one real solution is p = 0, which is the excluded point s = 0. The other roots come in complex conjugate pairs, so it suffices to take q > 0.

The second line then requires sin q > 0 and gives

p = ln(q/sin q).

Since sin q < q, p is positive. The first line then requires cos q > 0. Hence q lies in one of the intervals 2πk < q < 2πk + π/2, with k = 0, 1, 2, and so on.

Dividing the first line by the second, and inserting p, leaves one real equation:

H(q) = q cot q − 1 − ln(q/sin q) = 0.

For k = 0, q cot q < 1 and the logarithm is positive. Thus H < 0 and there is no root.

For each k ≥ 1, H tends to +∞ at the lower end of the interval, because q cot q grows faster than the logarithm. At the upper end H = −1 − ln q, which is negative. In between,

dH/dq = −[q² + (q cot q − 1)²]/q < 0.

So each interval with k ≥ 1 contains exactly one root.

To order these roots, square and add the two real equations:

exp(2p) − (1 + p)² = q².

The left side has the derivative 2[exp(2p) − 1 − p], which is positive for p > 0. A larger q therefore belongs to a larger p. The smallest p belongs to k = 1. Solving H = 0 numerically there gives

q₁ = 7.461, p₁ = 2.089.

The decisive pair is s = −p₁ ± iq₁, and every other mode has a more negative Re s.

6. Why decaying modes are sufficient

For κ > p₁ a growing mode exists, so the uniform state is unstable. For κ < p₁ it remains to show that an arbitrary small disturbance decays, including one that is not a single mode. Let the initial disturbance be piecewise continuous with zero mean, as the fixed voltage demands.

Remove the common growth factor by writing

f = g exp(κτ), a = b exp(κτ).

Then ∂g/∂τ + ∂g/∂y = b(τ). Integrate over 0 < y < 1. The mean of g stays zero and g(0,τ) = 0, so

g(1,τ) = b(τ).

During the first transit, following the motion from the initial state gives b(τ) = g(1 − τ, 0) + ∫ b(w) dw, with w from 0 to τ. This integral equation has a bounded solution. After one transit the initial disturbance has left the stack, and following the motion from the contact gives

g(y,τ) = ∫ b(τ − w) dw, with w from 0 to y.

Setting y = 1 yields the feedback law

b(τ) = ∫ b(τ − w) dw, with w from 0 to 1.

Integrating g over y instead yields the voltage condition

∫ (1 − w) b(τ − w) dw = 0, with w from 0 to 1.

The derivative of the feedback law is the delay equation

db/dτ = b(τ) − b(τ − 1).

Trial solutions exp(sτ) give exp(−s) + s − 1 = 0 again, now with s = 0 as an allowed double root. The expansion theorem for linear delay equations of this retarded type states that, for any γ between −p₁ and 0,

b(τ) = C₀ + C₁τ + r(τ),

where |r| is bounded by a constant times exp(γτ). The first two terms belong to the double root.

Insert this form into the feedback law. The polynomial part on the right is C₀ + C₁τ − C₁/2. Equality at late times requires C₁ = 0. The voltage condition then reads C₀/2 plus a decaying term equals zero, so C₀ = 0 as well.

Thus b, and with it g, is bounded by a constant times exp(γτ). The physical disturbance f is bounded by a constant times exp[(κ + γ)τ]. For κ < p₁, choose γ below −κ as well as between −p₁ and 0. The exponent is then negative and f decays.

7. The criterion

Under premises (a) to (d), small disturbances of the uniform field decay if

eNL|v′|/(εv₀) < p₁ = 2.089.

Solved for the product of density and length, this is

NL < p₁ εv₀/(e|v′|).

Above the limit, space-charge waves grow. At equality the first mode oscillates with constant amplitude. Its frequency follows from the imaginary part of s:

f₁ = [q₁/(2π)] v₀/L = 1.19 v₀/L.

This holds for any κ at the same v₀ and L, because κ is real and changes the growth rate alone. At the limit, a charge packet is amplified by exp(p₁) = 8.08 during one transit. The linear derivation establishes the onset of growth. It does not determine the final field pattern.

8. Illustration: an InAs/AlSb stack

Consider a model stack of 15 periods. Each period has 6 nm of InAs and 2 nm of AlSb, so L = 120 nm.

For the InAs layers, take the compiled static dielectric constant 14.84 at 300 K (Rakita 2019). For the AlSb layers the model uses an assumed value of 12. A displacement D common to both layers produces the fields D/(ε₀ε_w) and D/(ε₀ε_b), where w marks InAs and b marks AlSb. Averaging these fields over one period gives

ε/ε₀ = (d_w + d_b)/(d_w/ε_w + d_b/ε_b) = 14.0.

Let the velocity follow the assumed law

v(F) = 2v_p u/(1 + u²), u = F/F_p,

with an assumed peak velocity v_p = 10⁴ m/s and an assumed peak field F_p = 10⁶ V/m. Differentiation gives

v′/v = (1 − u²)/[F(1 + u²)].

The slope is negative for u > 1. The criterion then becomes

N < N_c = p₁ εF₀(u² + 1)/[eL(u² − 1)], with u = F₀/F_p.

Choose the operating field F₀ = 2 × 10⁶ V/m. This gives u = 2, a fixed voltage F₀L = 0.240 V and a drift velocity v₀ = 8000 m/s. The limiting density is

N_c = 4.49 × 10¹⁶ cm⁻³,

or, as a product, N_cL = 5.39 × 10¹¹ cm⁻².

Now compare two doping levels at the same field.

For N = 2 × 10¹⁶ cm⁻³, κ = 0.930. This is below p₁, so the uniform field is stable. The amplitude of the slowest-decaying mode falls by a factor exp(1) in 12.9 ps.

For N = 10¹⁷ cm⁻³, κ = 4.65. This is above p₁, so the uniform field is unstable. The amplitude of the fastest-growing mode rises by a factor exp(1) in 5.86 ps, while it oscillates at 79.2 GHz.

In this model, the uniform field at the chosen bias therefore requires a doping density below N_c.